# Piezoelectric polarisation of a coherent c-plane wurtzite layer at zero field, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The theorem and its proof

A 20 nm barrier of Al$_{0.25}$Ga$_{0.75}$N, grown coherently on relaxed GaN, is stretched by 0.61 % in the plane of the interface. Nothing pulls or pushes on it along the growth direction. Yet with rough typical material constants, 0.32 of its 0.93 µC/cm² of piezoelectric polarisation, about 35 %, comes from strain along that direction. The free surface removes the normal stress, but it does not remove the normal strain. The theorem below gives both contributions.

### Setting and conventions

The layer has the wurtzite structure, with its hexagonal axis along the growth normal $z$. The positive direction runs from a metal atom to the nitrogen atom above it along the axial bond, and growth proceeds towards $+z$. The directions $x$ and $y$ lie in the interface.

The reference state is the relaxed layer: the same crystal with no stress and no electric field. Strain is measured from that state by

$$S_{ij}=\tfrac12\left(\frac{\partial v_i}{\partial x_j}+\frac{\partial v_j}{\partial x_i}\right),$$

where $\mathbf v$ is the displacement. Thus $S_{xx}$ is a fractional change of length along $x$, and $S_{xz}$ is half the corresponding engineering shear angle.

Let $a_{\rm layer}$ and $a_{\rm sub}$ be the in-plane lattice constants of the relaxed layer and of the substrate. Coherence means that the layer adopts $a_{\rm sub}$. The substrate is so thick that it does not deform in return. Both lattices are hexagonal and aligned, so the layer is scaled equally in all in-plane directions:

$$S_{xx}=S_{yy}=s,\qquad S_{xy}=0,\qquad s=\frac{a_{\rm sub}-a_{\rm layer}}{a_{\rm layer}}. \tag{1}$$

Positive $s$ is tension.

At zero field, stress and piezoelectric polarisation are taken to be linear in strain:

$$\sigma_{ij}=\sum_{kl}C_{ijkl}S_{kl},\qquad P_i=\sum_{jk}e_{ijk}S_{jk}. \tag{2}$$

The polarisation change $P_i$ is defined by a charge that can be counted. If the two faces of the layer are joined by a wire while the strain is applied, $P_z$ is the charge that flows per unit area of the *relaxed* layer. Constants defined in this way are called proper piezoelectric constants. The spontaneous polarisation $P_{\rm sp}$, present before straining, is not part of $P_i$.

In the usual abbreviated notation,

$$C_{13}=C_{xxzz},\quad C_{33}=C_{zzzz},\quad e_{31}=e_{zxx},\quad e_{33}=e_{zzz}.$$

All constants are relaxed-ion constants: the atoms inside each cell have moved to their equilibrium positions for the given strain. The stiffnesses are those at constant electric field.

### Theorem

*Let a uniform wurtzite layer satisfy (1) and (2), let its upper surface be free of traction, and let the electric field inside it be zero. Assume that every nonzero strain costs positive elastic energy. Then, away from lateral edges, the piezoelectric polarisation lies along $z$ and is*

$$\boxed{P_{\rm pz}=2s\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right)} \tag{3}$$

*within the linear law (2).*

The proof needs three facts: the traction vanishes throughout the layer, the hexagonal axis restricts the possible couplings, and no shear strain remains.

### Lemma 1: the traction vanishes at every depth

*Away from lateral edges, $\sigma_{xz}=\sigma_{yz}=\sigma_{zz}=0$ throughout the layer.*

**Proof.** With no body force, mechanical equilibrium requires

$$\frac{\partial\sigma_{ix}}{\partial x}+\frac{\partial\sigma_{iy}}{\partial y}+\frac{\partial\sigma_{iz}}{\partial z}=0 .$$

The layer is uniform in the plane, so the first two terms vanish. Therefore $\sigma_{iz}$ does not depend on $z$. The free surface sets it to zero at the top, and hence it is zero at every depth. $\square$

The in-plane stresses $\sigma_{xx}$ and $\sigma_{yy}$ are not restricted by this argument. They are supported sideways by neighbouring parts of the layer, and they remain large. Near the edge of an etched mesa the stress does vary with $x$ or $y$. The first two terms then need not vanish, and the lemma loses its basis. The disturbance fades slowly. Take a straight edge etched down to the lower face of the layer, an elastically matched substrate, the barrier constants used in this text and a rough $C_{44}=105$ GPa. Plane-strain elasticity then lowers the thickness-averaged $|P_z|$ by about 19 % at three layer thicknesses from the edge, 6 % at ten and 2 % at thirty.

### Lemma 2: what the hexagonal axis permits

*For a strain without the components $S_{xz}$ and $S_{yz}$,*

$$\sigma_{xz}=\sigma_{yz}=0,\qquad P_x=P_y=0, \tag{4}$$

$$\sigma_{zz}=C_{13}(S_{xx}+S_{yy})+C_{33}S_{zz}, \tag{5}$$

$$P_z=e_{31}(S_{xx}+S_{yy})+e_{33}S_{zz}. \tag{6}$$

*The shear components $S_{xz}$ and $S_{yz}$, taken alone, produce neither $\sigma_{zz}$ nor $P_z$.*

**Proof.** The macroscopic response of wurtzite is unchanged by a rotation of 60° about $z$. If strain $S$ produces stress $\sigma$ and polarisation $\mathbf P$, then the rotated strain must produce the rotated stress and the rotated polarisation.

First take three such rotations together, a half-turn. It reverses $x$ and $y$ and leaves $z$ alone. A tensor component with one index $z$ and one in-plane index changes sign; all the other components of a symmetric tensor keep theirs.

If $S_{xz}=S_{yz}=0$, the half-turn leaves the strain unchanged. The response must then be unchanged as well. But the half-turn reverses $\sigma_{xz}$, $\sigma_{yz}$, $P_x$ and $P_y$. Each of them equals its own negative, and this gives (4).

If instead $S_{xz}$ and $S_{yz}$ are the only nonzero strains, the half-turn changes $S$ into $-S$. By linearity the response must change sign. But the half-turn leaves $\sigma_{zz}$ and $P_z$ unchanged, so both are zero. This proves the last statement of the lemma.

There remains the dependence of $\sigma_{zz}$ on the in-plane strain. By linearity it has the form

$$f(S)=b_{xx}S_{xx}+b_{yy}S_{yy}+2b_{xy}S_{xy}.$$

Separate the in-plane strain into an equal stretch and a distortion:

$$\begin{pmatrix}S_{xx}&S_{xy}\\S_{xy}&S_{yy}\end{pmatrix}
=m\begin{pmatrix}1&0\\0&1\end{pmatrix}+\begin{pmatrix}d&g\\g&-d\end{pmatrix},\qquad m=\tfrac12(S_{xx}+S_{yy}).$$

Under a rotation by $\theta$ the first part is unchanged, while the second becomes

$$d'=d\cos2\theta-g\sin2\theta,\qquad g'=d\sin2\theta+g\cos2\theta .$$

Take $\theta=0°,60°,120°$, so that $2\theta=0°,120°,240°$. The three cosines add to $1-\tfrac12-\tfrac12=0$, and the three sines add to $0+\tfrac{\sqrt3}{2}-\tfrac{\sqrt3}{2}=0$. The three rotated distortions therefore add to zero.

The component $\sigma_{zz}$ is unaffected by a rotation about $z$, so $f$ has the same value for all three rotated strains. Averaging these equal values and using linearity gives

$$f(S)=f\big(m\mathbf 1\big)=m(b_{xx}+b_{yy})=\tfrac12(b_{xx}+b_{yy})(S_{xx}+S_{yy}).$$

Setting $S_{xx}=1$ and the other strains to zero shows that $b_{xx}=\tfrac12(b_{xx}+b_{yy})$, so $b_{xx}=b_{yy}$. By (2) this common coefficient is $C_{zzxx}$. It equals $C_{xxzz}=C_{13}$, because the stiffnesses are second derivatives of an energy and do not depend on the order of differentiation. Adding the contribution $C_{33}S_{zz}$ gives (5).

The component $P_z$ is also unaffected by rotations about $z$. The same average therefore applies to it, with common coefficient $e_{zxx}=e_{31}$, and (6) follows. $\square$

### Lemma 3: no shear remains

*In the layer of the theorem, $S_{xz}=S_{yz}=0$.*

**Proof.** Write the strain as a part without $S_{xz},S_{yz}$ plus a part $S^{\rm sh}$ that contains these two components alone. By (4), the first part contributes nothing to $\sigma_{xz}$ and $\sigma_{yz}$. The stresses caused by $S^{\rm sh}$ must therefore satisfy $\sigma^{\rm sh}_{xz}=\sigma^{\rm sh}_{yz}=0$ by themselves. The elastic energy density of $S^{\rm sh}$ is

$$W^{\rm sh}=\tfrac12\sum_{ij}\sigma^{\rm sh}_{ij}S^{\rm sh}_{ij}
=\sigma^{\rm sh}_{xz}S_{xz}+\sigma^{\rm sh}_{yz}S_{yz}=0 .$$

The factor $\tfrac12$ has disappeared because each shear occurs twice in the sum, as $xz$ and as $zx$. A nonzero strain would have positive energy, so $S^{\rm sh}=0$. $\square$

### Proof of the theorem

By Lemma 3, equations (5) and (6) apply. Insert $S_{xx}+S_{yy}=2s$ in (5), and use $\sigma_{zz}=0$ from Lemma 1:

$$0=2C_{13}s+C_{33}S_{zz}.$$

The energy condition makes $C_{33}$ positive, because a pure normal strain has energy density $\tfrac12C_{33}S_{zz}^2$. Division is therefore allowed:

$$S_{zz}=-2\frac{C_{13}}{C_{33}}s. \tag{7}$$

Insert this in (6):

$$P_z=2e_{31}s+e_{33}\left(-2\frac{C_{13}}{C_{33}}s\right)
=2s\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

Equation (4) gives $P_x=P_y=0$. $\square$

### Signs and limiting cases

The factor 2 counts the two stretched directions. The minus sign is that of the Poisson contraction: for $C_{13}>0$, a layer stretched in the plane becomes thinner. In the nitride example below, $e_{31}<0$ and $e_{33}>0$. Stretching the plane and shortening the axis then both drive the polarisation towards $-z$, and the two terms add.

Compression reverses $s$, and with it the polarisation. If the crystal is grown with the opposite polarity, formula (3) still holds along the metal-to-nitrogen direction. That direction now points into the substrate, so the polarisation is reversed relative to the surface.

If $C_{13}=0$, the layer keeps its thickness and $P_{\rm pz}=2se_{31}$. A rigid lid that enforces $S_{zz}=0$ gives the same value even when $C_{13}\ne0$, but it must then exert the stress $\sigma_{zz}=2C_{13}s$. If $e_{31}/e_{33}=C_{13}/C_{33}$, the two contributions cancel. This requires $e_{31}$ and $e_{33}$ to have the same sign when $C_{13}>0$.

**Corollary.** *If the in-plane strains are unequal, or $S_{xy}\neq0$, and all else is as before, then*

$$P_z=(S_{xx}+S_{yy})\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

Lemmas 1 to 3 did not use $S_{xx}=S_{yy}$. One therefore repeats the last proof with $S_{xx}+S_{yy}$ in place of $2s$.

### In-plane stress and stored energy

Let $C_{11}=C_{xxxx}$ and $C_{12}=C_{xxyy}$. The strain with components $s,s,S_{zz}$ is unchanged by rotations about $z$, so its stress is unchanged too. An in-plane distortion of the stress would turn by $2\theta$, as in Lemma 2, and must be absent. Hence $\sigma_{xx}=\sigma_{yy}$. With (7),

$$\sigma_{xx}=C_{11}s+C_{12}s+C_{13}S_{zz}=Ms,\qquad
M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}. \tag{8}$$

Since $\sigma_{zz}=0$, the energy density is

$$W=\tfrac12(\sigma_{xx}s+\sigma_{yy}s)=Ms^2. \tag{9}$$

The formulas were tested on five pairs of random elastic and piezoelectric tensors, averaged over the twelve symmetry operations of wurtzite. For $s=0.01$ the three traction equations were solved with all three free strains kept. The polarisation differed from (3) by at most $7\times10^{-18}$, in units where the piezoelectric entries had unit variance before averaging. The shears, the in-plane polarisation and the deviation from (9) were each below $10^{-11}$ in model units.

### The polarisation of the barrier

The barrier of the opening paragraph has the following rough typical inputs: $a=0.3189$ nm for GaN and 0.3112 nm for AlN, $e_{31}=-0.50$ C/m², $e_{33}=1.00$ C/m², $C_{13}=105$ GPa and $C_{33}=395$ GPa. Linear interpolation gives the relaxed barrier

$$a_{\rm layer}=0.75(0.3189)+0.25(0.3112)=0.316975\ \text{nm},$$

and therefore

$$s=\frac{0.3189-0.316975}{0.316975}=0.006073 .$$

The last digits are kept for the arithmetic; the inputs do not justify them as material data. Next,

$$\frac{C_{13}}{C_{33}}=\frac{105}{395}=0.2658,\qquad
S_{zz}=-2(0.2658)(0.006073)=-0.003229 .$$

Since 1 C/m² is 100 µC/cm², the two contributions are

$$2se_{31}=2(0.006073)(-50)=-0.607\ \text{µC/cm}^2,$$

$$e_{33}S_{zz}=100(-0.003229)=-0.323\ \text{µC/cm}^2 .$$

Their sum is $P_{\rm pz}=-0.930$ µC/cm², or $-0.00930$ C/m². Its magnitude corresponds to $5.8\times10^{12}$ elementary charges per cm². The normal part is $0.323/0.930=35$ % of the total, which is the fraction quoted at the start. It arises because the surface is free to move, and the layer uses that freedom to become thinner.

## Part 2. Atoms, fields and a real barrier

The in-plane strain is $s$, the normal strain is $S_{zz}=-2(C_{13}/C_{33})s$, and the zero-field result is $P_{\rm pz}=2s(e_{31}-e_{33}C_{13}/C_{33})$. It counts the charge that flows between short-circuited faces, per unit area of the relaxed layer. The direction $+z$ runs from metal to nitrogen along the axial bond and towards the surface. The in-plane stress is $Ms$ and the stored energy density is $Ms^2$, with $M=C_{11}+C_{12}-2C_{13}^2/C_{33}$. For the barrier, $s=0.6073$ % and $P_{\rm pz}=-0.930$ µC/cm².

### An atomistic example

A simple crystal shows the part of the relaxed-ion constants that comes from the motion of the atoms inside the cell. Measure length in relaxed bond lengths. Let $c$ be the height of the wurtzite cell and $uc$ the length of its axial bond. Define

$$p=uc,\qquad q=(\tfrac12-u)c,\qquad c=2(p+q).$$

Here $q$ is the height difference across each of the other three bonds of an atom. Their horizontal length is $a/\sqrt3$, and their horizontal directions are 120° apart. The ideal tetrahedral crystal has

$$p_0=1,\quad q_0=\tfrac13,\quad a_0^2=\tfrac83,\quad c_0=\tfrac83,\quad u_0=\tfrac38 .$$

Give each atom the bond energy, in arbitrary units,

$$w=R_1^2+3R_2^2+\tfrac35(R_3^2+R_4^2),$$

$$R_1=p^2-1,\qquad R_2=\frac{a^2}{3}+q^2-1,$$

$$R_3=-pq+\tfrac13,\qquad R_4=-\frac{a^2}{6}+q^2+\tfrac13 .$$

The first two terms resist changes of bond length. The last two resist changes of the scalar products between bonds, which equal $-\tfrac13$ in the ideal crystal. All four quantities $R$ vanish there, so their first-order changes suffice for the energy to second order. With $a=a_0(1+s)$,

$$R_1=2\,\delta p,\qquad R_2=\tfrac{16}{9}s+\tfrac23\delta q,$$

$$R_3=-\left(\tfrac13\delta p+\delta q\right),\qquad R_4=-\tfrac89s+\tfrac23\delta q .$$

The free surface lets $c$ adjust, and the atoms let $u$ adjust. Thus $\delta p$ and $\delta q$ are both free. Setting $\partial w/\partial(\delta p)=0$ gives

$$8\,\delta p+\tfrac25\left(\tfrac13\delta p+\delta q\right)=0
\quad\Longrightarrow\quad \delta p=-\tfrac{3}{61}\delta q .$$

Setting $\partial w/\partial(\delta q)=0$ gives

$$4\left(\tfrac{16}{9}s+\tfrac23\delta q\right)+\tfrac65\left(\tfrac13\delta p+\delta q\right)
+\tfrac45\left(-\tfrac89s+\tfrac23\delta q\right)=0 .$$

The terms in $s$ add to $\tfrac{64}{9}s-\tfrac{32}{45}s=\tfrac{32}{5}s$. After substitution of $\delta p$, those in $\delta q$ add to $\left(\tfrac83+\tfrac{72}{61}+\tfrac8{15}\right)\delta q=\tfrac{1336}{305}\delta q$. Hence

$$\delta q=-\tfrac{244}{167}s,\qquad \delta p=\tfrac{12}{167}s,\qquad
\delta c=2(\delta p+\delta q)=-\tfrac{464}{167}s .$$

Since $p=uc$, $\delta p=c_0\,\delta u+u_0\,\delta c$, and

$$\delta u=\frac{\delta p-u_0\,\delta c}{c_0}
=\tfrac38\left(\tfrac{12}{167}+\tfrac{174}{167}\right)s=\tfrac{279}{668}s=0.4177\,s .$$

Now place charge $+1$ on each metal atom and $-1$ on each nitrogen atom. A charge between two plates drives through the wire an amount set by the change in its *fractional* height. A uniform stretch of plates and charges together therefore drives none. The cell contains two nitrogen atoms, whose fractional heights both rise by $\delta u$ relative to the metal. The basal area is $A_0=\tfrac{\sqrt3}{2}a_0^2=4/\sqrt3=2.3094$, so

$$\frac{P_{\rm pz}}{s}=-\frac{2\,\delta u}{A_0\,s}=-\frac{2(0.4177)}{2.3094}=-0.3617 .$$

In an independent numerical test, the four constants were obtained from separate small strains along $z$ and in the plane, with $u$ relaxed each time. Formula (3) then gave $-0.361708$, and direct relaxation of $c$ and $u$ gave the same six digits.

The stiffnesses must include the motion of the atoms. Suppose $u$ is held at $\tfrac38$ while $S_{zz}$ is found. Then $\delta p=S_{zz}$ and $\delta q=\tfrac13S_{zz}$. Substitution in $w$ and differentiation with respect to $S_{zz}$ give

$$\tfrac{80}{9}S_{zz}+\tfrac{32}{15}s=0,\qquad S_{zz}=-0.24\,s .$$

With relaxed atoms, $S_{zz}=\delta c/c_0=-1.04\,s$. Stiffnesses at fixed $u$, combined with relaxed-ion piezoelectric constants, give a slope of $-0.220$ instead of $-0.362$. The magnitude is 39 % too small relative to the relaxed result. These figures belong to this spring model, whose contraction is about twice that of the nitride barrier. Its charges are also rigid, so its piezoelectric constants vanish at fixed $u$. In a real nitride the valence electrons redistribute under strain even at fixed $u$. For GaN this clamped-ion part is of order $-1$ C/m² in $e_{33}$ and $+0.5$ C/m² in $e_{31}$, opposite in sign to the part from the motion of the atoms, and the model leaves it out.

The zero-field polarisation of a coherent layer with a free surface is now proved, evaluated for the barrier and checked in a spring model. What remains is to distinguish it from the change in dipole density, to include a nonzero field, and to estimate the interface charge and the neglected effects in a real barrier.

Numbers in the example were calculated in double precision.
